# Why an equal-volume Coulomb sphere fails in elongated exchange supercells: a numerical check

```python
"""
Result under test: exact exchange with a Coulomb kernel cut at the radius R of
a sphere equal in volume to the Born-von Karman (BvK) cell is wrong for an
elongated BvK cell, because periodic images of the exchange hole enter the sphere.
  a      edge of the cubic unit (bohr);  shape = (n1, n2, n3) repeats in the BvK cell
  t      separation of the two points of the density matrix
  p(t)   radial distribution of t weighted by |density matrix|^2
  S(G)   sum over occupied orbital pairs of |Fourier transform of pair density|^2
  L      length of a BvK lattice vector
An image at L contributes the integral of p(t) f(t), where
  f = max(0, min(L+t, R) - |L-t|) / (2 L t).
Example: valence shell of free F- (Hartree-Fock) placed on the LiF lattice.
Overlap between ions, periodic copies included, is neglected, so errors of a few
eV or less belong to this model and do not carry over to real LiF.
Energies are in hartree inside the program and in eV in the output unless marked.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.special import spherical_jn
from pyscf import gto, scf

BOHR = physical_constants["Bohr radius"][0] * 1e10
EV = physical_constants["Hartree energy in eV"][0]
edge_angstrom = 4.0          # rough LiF conventional cell edge
a = edge_angstrom / BOHR
LONG = (1, 1, 8)
CUBE = (2, 2, 2)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def volume(shape):
    return np.prod(shape) * a**3


def equal_radius(shape):
    return (3 * volume(shape) / (4 * np.pi)) ** (1 / 3)


def image_shells(shape, reach):
    """Lengths and multiplicities of nonzero BvK lattice vectors up to reach."""
    axes = []
    for n in shape:
        m = int(reach / (a * n)) + 1
        axes.append(n * np.arange(-m, m + 1))
    x, y, z = np.meshgrid(*axes, indexing="ij")
    squares, counts = np.unique((x*x + y*y + z*z).ravel(), return_counts=True)
    lengths = a * np.sqrt(squares)
    keep = (squares > 0) & (lengths < reach)
    return lengths[keep], counts[keep]


# ---------- free F- ion: orbitals and radial pair form factors ----------
basis = "aug-cc-pvtz"
ion = gto.M(atom="F 0 0 0", charge=-1, basis=basis, unit="Bohr", verbose=0)
mf = scf.RHF(ion)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
valence = mf.mo_coeff[:, 1:5]
n_orb = valence.shape[1]
n_elec = 2 * n_orb

node, weight = np.polynomial.legendre.leggauss(1500)
u = 0.5 * (node + 1)
r = 20 * u**2
wr = 0.5 * weight * 40 * u * r**2
ray = np.column_stack([0*r, 0*r, r])
psi = ion.eval_gto("GTOval_sph", ray) @ valence
radial_s = np.sqrt(4*np.pi) * psi[:, 0]
radial_p = np.sqrt(4*np.pi/3 * np.sum(psi[:, 1:]**2, axis=1))

dG = 0.05
G = dG * np.arange(1201)
Gr = np.outer(G, r)
j0, j1, j2 = (spherical_jn(order, Gr) for order in (0, 1, 2))
ss = j0 @ (wr * radial_s**2)
sp = j1 @ (wr * radial_s * radial_p)
pp0 = j0 @ (wr * radial_p**2)
pp2 = j2 @ (wr * radial_p**2)
S = ss**2 + 6*sp**2 + 3*pp0**2 + 6*pp2**2
S_of_G = CubicSpline(G, S)
del Gr, j0, j1, j2

dt = 0.01
t = dt * np.arange(2501)
p = 2*t/np.pi * dG * (np.sin(np.outer(t, G)) @ (G * S))
t_safe = np.maximum(t, 1e-9)


def cut_exchange(dist, shape, R):
    """Wanted and image parts of the positive exchange integral."""
    over_t = np.r_[0.0, dist[1:] / t[1:]]
    central = CubicSpline(t, over_t).integrate(0, min(R, t[-1]))
    images = 0.0
    for L, count in zip(*image_shells(shape, R + t[-1])):
        f = np.maximum(0, np.minimum(L+t, R) - abs(L-t)) / (2*L*t_safe)
        images += count * np.sum(dist * f) * dt
    return float(central), float(images)


def hole_count(dist, shape, R):
    """Holes enclosed by the cutoff sphere, averaged over electrons."""
    total = np.sum(dist[t <= R]) * dt
    for L, count in zip(*image_shells(shape, R + t[-1])):
        inside = np.clip((R*R - (L-t)**2) / (4*L*t_safe), 0, 1)
        total += count * np.sum(dist * inside) * dt
    return total / (np.sum(dist) * dt)


J_free = cut_exchange(p, (100, 100, 100), t[-1])[0]
dm = valence @ valence.T
J_integrals = np.sum(mf.get_k(ion, dm) * dm)
assert abs(np.sum(p)*dt - n_orb) < 1e-3
assert p.min() > -1e-4
assert abs(J_free - J_integrals) < 5e-4


def two_site(distance, exchange):
    """Image integral (iA jA|iB jB), or inter-ion exchange (iA jB|iA jB)."""
    pair = gto.M(atom=[("F", (0, 0, 0)), ("F", (distance, 0, 0))],
                 charge=-2, basis=basis, unit="Bohr", verbose=0)
    nb, nao = ion.nbas, ion.nao
    A, B = (0, nb), (nb, 2*nb)
    order = A+B+A+B if exchange else A+A+B+B
    eri = pair.intor("int2e", shls_slice=order).reshape(nao**2, nao**2)
    prod = np.einsum("pi,qj->pqij", valence, valence).reshape(nao**2, -1)
    overlap = valence.T @ pair.intor("int1e_ovlp")[:nao, nao:] @ valence
    return np.sum(prod * (eri @ prod)), np.linalg.norm(overlap, 2)


image_integral = two_site(a, False)[0]
image_law = np.sum(p / np.maximum(t, a)) * dt
assert abs(image_integral - image_law) < 5e-4

# ---------- elongated cell: real-space law against reciprocal-space sum ----------
R = equal_radius(LONG)
V = volume(LONG)
central, images = cut_exchange(p, LONG, R)
error_long = -(central + images - J_free)
holes = hole_count(p, LONG, R)

G_max = 20.0
axes = []
for n in LONG:
    step = 2*np.pi / (a*n)
    m = int(G_max / step)
    axes.append(step * np.arange(-m, m + 1))
gx, gy, gz = np.meshgrid(*axes, indexing="ij")
g = np.sqrt(gx*gx + gy*gy + gz*gz).ravel()
g = g[(g > 1e-10) & (g < G_max)]
Sg = S_of_G(g)
tail = 2/np.pi * S_of_G.integrate(G_max, G[-1])
J_recip = (2*np.pi*R*R*S[0]
           + np.sum(4*np.pi*(1-np.cos(g*R))/g**2 * Sg))/V + tail
ball = 4*np.pi*(np.sin(g*R) - g*R*np.cos(g*R))/g**3
holes_recip = 1 + np.sum(ball * Sg) / (V*S[0])
assert abs(J_recip - central - images) < 3e-3
assert abs(holes_recip - holes) < 5e-3

# ---------- same volume in a compact shape, and other lengths ----------
error_cube = -(sum(cut_exchange(p, CUBE, equal_radius(CUBE))) - J_free)
assert abs(error_cube) < 0.02 * abs(error_long)
scan = {}
for n in (1, 2, 4, 5, 8, 64, 512):
    shape = (1, 1, n)
    radius = equal_radius(shape)
    scan[n] = (radius/a, -(sum(cut_exchange(p, shape, radius)) - J_free))
assert scan[4][0] < 1 and abs(scan[4][1]) > 0.2*abs(error_long)
assert abs(scan[512][1]) > abs(scan[64][1]) > abs(scan[8][1])


def point_sum(n):
    radius = equal_radius((1, 1, n))
    lengths, counts = image_shells((1, 1, n), radius)
    return radius, np.sum(counts / lengths)


R1, sum1 = point_sum(64)
R2, sum2 = point_sum(32768)
growth_ratio = (sum2-sum1) / (2*np.pi*(R2-R1)/a**2)
assert abs(growth_ratio - 1) < 0.05
compact_error = -0.5 * point_sum(8)[1]

# ---------- cures at the same elongated BvK cell ----------
error_half = -(sum(cut_exchange(p, LONG, a/2)) - J_free)
over_t = CubicSpline(t, np.r_[0.0, p[1:]/t[1:]])
h = 0.05
s = np.arange(a/2 + h/2, t[-1], h)
x, w = np.polynomial.legendre.leggauss(60)
mu, wm = (x+1)/2, w/2
phi = np.pi/4 * mu
mean_inverse = np.zeros_like(s)
for k, length in enumerate(s):
    side = length * np.sqrt(1-mu**2)
    sx = np.outer(side, np.cos(phi))
    sy = np.outer(side, np.sin(phi))
    sx -= a*np.round(sx/a)
    sy -= a*np.round(sy/a)
    sz = (length*mu)[:, None]
    mean_inverse[k] = wm @ (1/np.sqrt(sx**2+sy**2+sz**2)) @ wm
J_ws = over_t.integrate(0, a/2) + h*np.sum(over_t(s)*s*mean_inverse)
error_ws = -(J_ws - J_free)

eta = 0.5    # real-space Ewald images are below 1e-12 for this value
madelung = (np.sum(4*np.pi/g**2*np.exp(-g*g/(4*eta)))/V
            - 2*np.sqrt(eta/np.pi) - np.pi/(eta*V))
J_ewald = np.sum(4*np.pi/g**2*Sg)/V + tail - n_orb*madelung
second_moment = np.sum(p*t*t)*dt
ewald_law = 2*np.pi*second_moment/(3*V)
penetration = 0.0
for L, count in zip(*image_shells(LONG, t[-1])):
    penetration += count*np.sum(p*np.maximum(0, 1/L-1/t_safe))*dt
assert abs(J_ewald - J_free - ewald_law + penetration) < 3e-3
error_ewald = -(J_ewald - J_free)
for cured in (error_half, error_ws, error_ewald):
    assert abs(cured) < 0.15*abs(error_long)

# ---------- independent Bloch crystal: one band in a cosine potential ----------
depth = 2.0     # hartree; potential is -depth*cos(2 pi x/a) along each axis


def bloch_factor(n):
    M = 9
    m = np.arange(-M, M+1)
    coeff = np.zeros((n, n*m.size))
    band = []
    for k in range(n):
        H = np.diag(0.5*(2*np.pi/a*(m+k/n))**2)
        H -= depth/2*(np.eye(m.size, k=1)+np.eye(m.size, k=-1))
        energy, vector = np.linalg.eigh(H)
        coeff[k, k::n] = vector[:, 0]
        band.append(energy[0])
    F = sum(np.correlate(c, d, "full")**2 for c in coeff for d in coeff)/n
    index = np.arange(F.size) - (F.size-1)//2
    keep = F > 1e-9
    return 2*np.pi*index[keep]/(n*a), F[keep], np.ptp(band)


def bloch_exchange(shape, radius):
    (qx, fx, _), (qy, fy, _), (qz, fz, _) = [bloch_factor(n) for n in shape]
    q2 = qx[:, None, None]**2 + qy[None, :, None]**2 + qz[None, None, :]**2
    zero = q2 == 0
    q2[zero] = 1
    v = 4*np.pi*(1-np.cos(np.sqrt(q2)*radius))/q2
    v[zero] = 2*np.pi*radius**2
    return -0.5*np.einsum("xyz,x,y,z->", v, fx, fy, fz,
                          optimize=True)/volume(shape)


DENSE = (8, 8, 8)
bloch_ref = bloch_exchange(DENSE, equal_radius(DENSE))
bloch_long = bloch_exchange(LONG, R)
bloch_cube = bloch_exchange(CUBE, R)
bloch_half = bloch_exchange(LONG, a/2)
q, F, bandwidth = bloch_factor(8)
first = np.argmin(abs(q-2*np.pi/(8*a)))
tau = np.sqrt(-2*np.log(F[first])/q[first]**2)
gauss = np.sqrt(2/np.pi)*t*t/tau**3*np.exp(-t*t/(2*tau*tau))
bloch_law = -0.5*cut_exchange(gauss, LONG, R)[1]
assert abs((bloch_long-bloch_ref)/bloch_law - 1) < 0.03
assert abs(bloch_cube-bloch_ref) < 0.01*abs(bloch_law)
assert abs(bloch_half-bloch_ref) < 0.01*abs(bloch_law)

# ---------- primitive fcc cell repeated eight times along one vector ----------
fcc = np.array([[0, 1, 1], [1, 0, 1], [8, 8, 0]])/np.sqrt(2)
fcc_R = (3*abs(np.linalg.det(fcc))/(4*np.pi))**(1/3)
grid = np.array([(i, j, k) for i in range(-9, 10)
                 for j in range(-9, 10) for k in (-1, 0, 1)])
fcc_lengths = np.linalg.norm(grid @ fcc, axis=1)
fcc_count = np.sum((fcc_lengths > 1e-9) & (fcc_lengths < fcc_R))
assert fcc_R > 1 and fcc_count > 0

# ---------- effects omitted by the frozen-ion example ----------
pair_exchange, overlap = two_site(a/np.sqrt(2), True)
neighbour_exchange = -12*pair_exchange
small_p = np.interp(t/0.9, t, p, right=0)/0.9
small_images = cut_exchange(small_p, LONG, R)
small_free = cut_exchange(small_p, (100, 100, 100), t[-1])[0]
error_small = -(sum(small_images)-small_free)
assert abs(neighbour_exchange) < 0.2*abs(error_long)

cumulative = np.cumsum(p)*dt/(np.sum(p)*dt)
show("Cubic edge a, rough LiF input", edge_angstrom, "angstrom", 2)
show("Equal-volume radius, 1x1x8", R*BOHR, "angstrom")
show("Radius / shortest BvK vector, 1x1x8", R/a)
show("Radius / shortest BvK vector, 2x2x2", R/(2*a))
show("Valence electrons per F-", n_elec, "", 0)
show("RMS pair separation", np.sqrt(second_moment/n_orb)*BOHR, "angstrom")
show("99% pair separation", t[np.searchsorted(cumulative, .99)]*BOHR, "angstrom")
show("Free F- valence exchange", -J_free*EV, "eV")
show("Same from Gaussian integrals", -J_integrals*EV, "eV")
show("One image at a, two-site integrals", image_integral*EV, "eV")
show("One image at a, shell law", image_law*EV, "eV")
show("1x1x8 exchange, real-space sum", -(central+images)*EV, "eV per F-")
show("1x1x8 exchange, reciprocal sum", -J_recip*EV, "eV per F-")
show("1x1x8 error", error_long*EV, "eV per F-")
show("1x1x8 error", error_long, "hartree per F-", 4)
show("2x2x2 error, same volume and radius", error_cube*EV, "eV per F-", 4)
show("Enclosed holes, 1x1x8, real space", holes)
show("Enclosed holes, 1x1x8, reciprocal", holes_recip)
show("Enclosed holes, 2x2x2", hole_count(p, CUBE, R))
show("Compact-electron error, 1x1x8", compact_error*EV, "eV per electron")
show("Mean occupied-level shift, full exchange", 2*error_long/n_elec*EV, "eV")
show("Mean occupied-level shift, 25% exchange", .5*error_long/n_elec*EV, "eV")
for n, (ratio, error) in scan.items():
    print(f"1x1x{n}: R/a = {ratio:.3f}, error = {error*EV:.3f} eV per F-")
show("Large-n growth / predicted growth", growth_ratio)
show("1x1x8 error, sphere R=a/2", error_half*EV, "eV per F-")
show("1x1x8 error, Wigner-Seitz cutoff", error_ws*EV, "eV per F-")
show("1x1x8 error, probe-charge Ewald", error_ewald*EV, "eV per F-")
show("Ewald second-moment term", -ewald_law*EV, "eV per F-")
show("Ewald penetration term", penetration*EV, "eV per F-")
show("Bloch model potential depth parameter", depth*EV, "eV")
show("Bloch model 1D bandwidth", bandwidth*EV*1000, "meV")
show("Bloch exchange, 8x8x8", bloch_ref*EV, "eV per electron", 4)
show("Bloch exchange, 2x2x2", bloch_cube*EV, "eV per electron", 4)
show("Bloch exchange, 1x1x8", bloch_long*EV, "eV per electron", 4)
show("Bloch exchange, 1x1x8 with R=a/2", bloch_half*EV, "eV per electron", 4)
show("Bloch image error predicted by shell law", bloch_law*EV, "eV per electron", 4)
show("Primitive fcc 1x1x8: R / shortest vector", fcc_R)
show("Primitive fcc 1x1x8: enclosed image sites", fcc_count, "", 0)
show("Omitted F-F exchange, 12 neighbours", neighbour_exchange*EV, "eV per F-")
show("Largest F-F overlap of normalised valence-orbital mixtures", overlap, "", 4)
show("Omitted image error of 4 core electrons", 4*compact_error*EV, "eV per LiF")
show("1x1x8 error, ion contracted by 10%", error_small*EV, "eV per F-")
print("PASS")
```

It prints:

```
Cubic edge a, rough LiF input: 4.00 angstrom
Equal-volume radius, 1x1x8: 4.963 angstrom
Radius / shortest BvK vector, 1x1x8: 1.241
Radius / shortest BvK vector, 2x2x2: 0.620
Valence electrons per F-: 8
RMS pair separation: 0.889 angstrom
99% pair separation: 2.604 angstrom
Free F- valence exchange: -123.325 eV
Same from Gaussian integrals: -123.325 eV
One image at a, two-site integrals: 14.399 eV
One image at a, shell law: 14.399 eV
1x1x8 exchange, real-space sum: -181.777 eV per F-
1x1x8 exchange, reciprocal sum: -181.777 eV per F-
1x1x8 error: -58.452 eV per F-
1x1x8 error: -2.1481 hartree per F-
2x2x2 error, same volume and radius: -0.0101 eV per F-
Enclosed holes, 1x1x8, real space: 5.042
Enclosed holes, 1x1x8, reciprocal: 5.042
Enclosed holes, 2x2x2: 1.001
Compact-electron error, 1x1x8: -7.200 eV per electron
Mean occupied-level shift, full exchange: -14.613 eV
Mean occupied-level shift, 25% exchange: -3.653 eV
1x1x1: R/a = 0.620, error = -0.514 eV per F-
1x1x2: R/a = 0.782, error = -2.289 eV per F-
1x1x4: R/a = 0.985, error = -25.281 eV per F-
1x1x5: R/a = 1.061, error = -42.782 eV per F-
1x1x8: R/a = 1.241, error = -58.452 eV per F-
1x1x64: R/a = 2.481, error = -177.276 eV per F-
1x1x512: R/a = 4.963, error = -382.634 eV per F-
Large-n growth / predicted growth: 0.993
1x1x8 error, sphere R=a/2: 0.608 eV per F-
1x1x8 error, Wigner-Seitz cutoff: -0.089 eV per F-
1x1x8 error, probe-charge Ewald: -0.184 eV per F-
Ewald second-moment term: -0.186 eV per F-
Ewald penetration term: 0.002 eV per F-
Bloch model potential depth parameter: 54.423 eV
Bloch model 1D bandwidth: 0.431 meV
Bloch exchange, 8x8x8: -11.3326 eV per electron
Bloch exchange, 2x2x2: -11.3326 eV per electron
Bloch exchange, 1x1x8: -18.7592 eV per electron
Bloch exchange, 1x1x8 with R=a/2: -11.3266 eV per electron
Bloch image error predicted by shell law: -7.4286 eV per electron
Primitive fcc 1x1x8: R / shortest vector: 1.105
Primitive fcc 1x1x8: enclosed image sites: 6
Omitted F-F exchange, 12 neighbours: -1.756 eV per F-
Largest F-F overlap of normalised valence-orbital mixtures: 0.0855
Omitted image error of 4 core electrons: -28.799 eV per LiF
1x1x8 error, ion contracted by 10%: -58.347 eV per F-
PASS
```
